# Balancing quartic spherical aberration with defocus over a circular pupil: test program

```python
"""
Result under test: for the path error W = A*rho**4 + B*rho**2 on a full,
uniform circular pupil (0 <= rho <= 1), the piston-removed variance is
    V = A**2/180 + (A + B)**2/12,
least at B = -A, where it is exactly 1/16 of its value at B = 0.
A: spherical path error at the pupil edge; B: quadratic defocus at the edge.
Positive W is extra accumulated path. Moving the image plane by z away from
the lens adds -z*(1 - cos(theta)), sin(theta) = NA*rho; low NA: B = -z*NA**2/2.
Lengths are in nm.
"""
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar

# Symbolic variance from the area integral over the disc
r, angle = sp.symbols("r angle", nonnegative=True)
a, b = sp.symbols("a b", real=True)


def disc_mean(f):
    inner = sp.integrate(sp.expand(f * r), (r, 0, 1))
    return sp.integrate(inner, (angle, 0, 2 * sp.pi)) / sp.pi


w_sym = a * r**4 + b * r**2
v_sym = sp.expand(disc_mean(w_sym**2) - disc_mean(w_sym)**2)
assert sp.simplify(v_sym - (a**2 / 180 + (a + b)**2 / 12)) == 0
b_roots = sp.solve(sp.diff(v_sym, b), b)
assert len(b_roots) == 1 and sp.simplify(b_roots[0] + a) == 0
assert sp.diff(v_sym, b, 2) > 0
exact_ratio = sp.simplify(v_sym.subs(b, 0) / v_sym.subs(b, b_roots[0]))
assert exact_ratio == 16

# Independent Cartesian pupil: fit piston and quadratic focus to rho**4
n_pix = 800
axis = (np.arange(n_pix) + 0.5) * 2 / n_pix - 1
xx, yy = np.meshgrid(axis, axis)
rho2_pix = (xx**2 + yy**2)[xx**2 + yy**2 <= 1]
design = np.column_stack([np.ones_like(rho2_pix), rho2_pix])
fit = np.linalg.lstsq(design, rho2_pix**2, rcond=None)[0]
pixel_b = -fit[1]
pixel_ratio = np.var(rho2_pix**2) / np.var(rho2_pix**2 - design @ fit)
# the staircase edge of the pixel disc limits the accuracy
assert abs(pixel_b + 1) < 0.005
assert abs(pixel_ratio - 16) < 0.05

# Radial quadrature of the pupil area
nodes, weights = np.polynomial.legendre.leggauss(80)
rho = (nodes + 1) / 2
area = weights * rho          # 2*rho*d(rho), sums to one
assert abs(area.sum() - 1) < 1e-12


def covariance(f, g, weight=area):
    p = weight / weight.sum()
    return np.sum(p * (f - np.sum(p * f)) * (g - np.sum(p * g)))


def best_fit(f, g, weight=area):
    """Multiple of g that best cancels f, and the variance reduction factor."""
    z = covariance(f, g, weight) / covariance(g, g, weight)
    rest = f - z * g
    return z, covariance(f, f, weight) / covariance(rest, rest, weight)


# Worked example: rough early dry ArF scanner regime
wavelength = 193.0
NA = 0.60
A = 20.0
k = 2 * np.pi / wavelength
spherical = A * rho**4
quadratic_focus = NA**2 * rho**2 / 2
z_best = 2 * A / NA**2
balanced = spherical - z_best * quadratic_focus
var_before = covariance(spherical, spherical)
var_after = covariance(balanced, balanced)
rms_before, rms_after = np.sqrt(var_before), np.sqrt(var_after)
assert abs(var_before - 4 * A**2 / 45) < 1e-9
assert abs(var_after - A**2 / 180) < 1e-9
z_fit, ratio_fit = best_fit(spherical, quadratic_focus)
assert abs(z_fit - z_best) < 1e-7 and abs(ratio_fit - 16) < 1e-8

# Focus error that doubles the least variance, and loss of the whole gain
z_double = z_best / np.sqrt(15)
for side in (-1, 1):
    moved = balanced - side * z_double * quadratic_focus
    assert abs(covariance(moved, moved) / var_after - 2) < 1e-8
overdone = spherical - 2 * z_best * quadratic_focus
assert abs(covariance(overdone, overdone) / var_before - 1) < 1e-8


# Point-image peak from the diffraction integral
def peak(path):
    return abs(np.sum(area * np.exp(1j * k * path)))**2


loss_before, loss_after = 1 - peak(spherical), 1 - peak(balanced)
estimate_before = (k * rms_before)**2
estimate_after = (k * rms_after)**2
# the next order in the phase variance is of relative size (k*rms)**2
assert abs(loss_before / estimate_before - 1) < 0.05
assert abs(loss_after / estimate_after - 1) < 0.01

# Neglected effect: exact defocus at finite NA
exact_focus = 1 - np.sqrt(1 - (NA * rho)**2)
z_exact, ratio_exact = best_fit(spherical, exact_focus)
cos_theta = np.sqrt(1 - (NA * rho)**2)
scan = minimize_scalar(lambda z: -peak(spherical + z * cos_theta),
                       bounds=(-300, 300), method="bounded")
z_peak = scan.x
assert z_peak > 0 and abs(z_peak - z_exact) < 1.0
small_NA = 0.05
small_focus = 1 - np.sqrt(1 - (small_NA * rho)**2)
small_ratio = best_fit(rho**4, small_focus)[1]
assert abs((small_ratio / 16 - 1) / small_NA**2 - 0.5) < 0.005
ratio_leading = 16 * (1 + NA**2 / 2)

# Neglected effect: radiometric amplitude weight of a reduction lens
reduction = 4.0
amplitude = ((1 - (NA * rho / reduction)**2) / (1 - (NA * rho)**2))**0.25
edge_amplitude = ((1 - (NA / reduction)**2) / (1 - NA**2))**0.25
z_weighted, ratio_weighted = best_fit(spherical, quadratic_focus,
                                      area * amplitude)

# Neglected effect: dense lines use only three points of the pupil
pitch = 400.0
rho_1 = wavelength / (pitch * NA)
assert rho_1 < 1 < 2 * rho_1
z_lines = 2 * A * rho_1**2 / NA**2


def line_modulation(z):
    path = A * rho_1**4 - z * NA**2 * rho_1**2 / 2
    x = np.array([0.0, pitch / 2])
    field = 0.5 + 0j * x
    for order in (-1, 1):
        field = field + np.exp(1j * (k * path + 2 * np.pi * order * x / pitch)) / np.pi
    intensity = abs(field)**2
    return intensity[0] - intensity[1]


line_scan = minimize_scalar(lambda z: -line_modulation(z),
                            bounds=(-200, 300), method="bounded")
assert abs(line_scan.x - z_lines) < 0.01

# Neglected effect: focus range through the resist, mid-plane in focus
resist_thickness = 200.0
resist_index = 1.7
depths = nodes * resist_thickness / 2
resist_focus = resist_index * (1 - np.sqrt(1 - (NA * rho / resist_index)**2))


def depth_average(path):
    values = [covariance(path - d * resist_focus, path - d * resist_focus)
              for d in depths]
    return np.sum(weights * np.array(values)) / 2


depth_before, depth_after = depth_average(spherical), depth_average(balanced)
added = depth_after - var_after
added_estimate = (NA**2 * resist_thickness / (2 * resist_index))**2 / 144
# the estimate drops the quartic part of defocus inside the resist
assert abs(added / added_estimate - 1) < 0.08

print("EXACT RESULT AND PIXEL CHECK")
print(f"variance reduction factor, symbolic: {exact_ratio}")
print(f"variance reduction factor, pixel pupil: {pixel_ratio:.3f}")
print(f"best B/A, pixel pupil: {pixel_b:.4f}")
print("WORKED EXAMPLE")
print(f"wavelength: {wavelength:.0f} nm")
print(f"numerical aperture NA: {NA:.2f}")
print(f"edge spherical error A: {A:.1f} nm")
print(f"best edge defocus B: {-z_best * NA**2 / 2:.1f} nm")
print(f"variance before: {var_before:.3f} nm^2")
print(f"variance after: {var_after:.3f} nm^2")
print(f"rms before: {rms_before:.3f} nm = {1000*rms_before/wavelength:.2f} milliwaves")
print(f"rms after: {rms_after:.3f} nm = {1000*rms_after/wavelength:.2f} milliwaves")
print(f"image-plane move away from lens: {z_best:.1f} nm")
print(f"focus error that doubles least variance: {z_double:.1f} nm")
print(f"point-image peak loss before, integral: {100*loss_before:.3f} %")
print(f"point-image peak loss before, estimate: {100*estimate_before:.3f} %")
print(f"point-image peak loss after, integral: {100*loss_after:.4f} %")
print(f"point-image peak loss after, estimate: {100*estimate_after:.4f} %")
print(f"ratio of integral peak losses: {loss_before/loss_after:.2f}")
print("NEGLECTED EFFECTS")
print(f"exact defocus, least-variance focus: {z_exact:.1f} nm")
print(f"exact defocus, focus of highest peak: {z_peak:.1f} nm")
print(f"exact defocus, variance factor: {ratio_exact:.2f}")
print(f"leading-order estimate of that factor: {ratio_leading:.2f}")
print(f"lens reduction: {reduction:.0f}")
print(f"radiometric amplitude at edge (centre = 1): {edge_amplitude:.3f}")
print(f"radiometric weight, best focus: {z_weighted:.1f} nm")
print(f"radiometric weight, variance factor: {ratio_weighted:.2f}")
print(f"line pitch: {pitch:.0f} nm")
print(f"first-order pupil radius rho_1: {rho_1:.3f}")
print(f"best focus of lines, formula: {z_lines:.1f} nm")
print(f"best focus of lines, image scan: {line_scan.x:.1f} nm")
print(f"focus gap, area optimum minus lines: {z_best-z_lines:.1f} nm")
print(f"resist thickness: {resist_thickness:.0f} nm")
print(f"resist index: {resist_index:.1f}")
print(f"equivalent focus range in air: {resist_thickness/resist_index:.1f} nm")
print(f"variance added by resist depth: {added:.3f} nm^2")
print(f"estimate of added variance: {added_estimate:.3f} nm^2")
print(f"depth-averaged variance before: {depth_before:.3f} nm^2")
print(f"depth-averaged variance after: {depth_after:.3f} nm^2")
print(f"depth-averaged variance factor: {depth_before/depth_after:.2f}")
print("OK")
```

Running it gives:

```
EXACT RESULT AND PIXEL CHECK
variance reduction factor, symbolic: 16
variance reduction factor, pixel pupil: 16.000
best B/A, pixel pupil: -1.0000
WORKED EXAMPLE
wavelength: 193 nm
numerical aperture NA: 0.60
edge spherical error A: 20.0 nm
best edge defocus B: -20.0 nm
variance before: 35.556 nm^2
variance after: 2.222 nm^2
rms before: 5.963 nm = 30.90 milliwaves
rms after: 1.491 nm = 7.72 milliwaves
image-plane move away from lens: 111.1 nm
focus error that doubles least variance: 28.7 nm
point-image peak loss before, integral: 3.708 %
point-image peak loss before, estimate: 3.768 %
point-image peak loss after, integral: 0.2353 %
point-image peak loss after, estimate: 0.2355 %
ratio of integral peak losses: 15.76
NEGLECTED EFFECTS
exact defocus, least-variance focus: 100.9 nm
exact defocus, focus of highest peak: 100.9 nm
exact defocus, variance factor: 20.25
leading-order estimate of that factor: 18.88
lens reduction: 4
radiometric amplitude at edge (centre = 1): 1.112
radiometric weight, best focus: 111.9 nm
radiometric weight, variance factor: 16.22
line pitch: 400 nm
first-order pupil radius rho_1: 0.804
best focus of lines, formula: 71.9 nm
best focus of lines, image scan: 71.9 nm
focus gap, area optimum minus lines: 39.3 nm
resist thickness: 200 nm
resist index: 1.7
equivalent focus range in air: 117.6 nm
variance added by resist depth: 3.323 nm^2
estimate of added variance: 3.114 nm^2
depth-averaged variance before: 38.879 nm^2
depth-averaged variance after: 5.546 nm^2
depth-averaged variance factor: 7.01
OK
```
